# Convexity and Uniqueness of the Potential in Hybrid Plasma Simulations: a numerical check

```python
"""
Result under test: with given ion density and Boltzmann electrons of fixed
reference, the Poisson potential with Dirichlet ends is the unique minimizer of
  J[u] = integral( u'^2/2 - nu*u + exp(u) ) dx ,
and the Newton matrix of the grid equations is symmetric positive definite.
Symbols: u = (potential - plasma potential)/T, T = electron temperature in volts,
x in Debye lengths, nu = ion density / reference density n0, h = grid spacing.
J per area is in units of e*n0*T*(Debye length).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded, eigvalsh
from scipy.optimize import minimize
from scipy.special import erfc

rng = np.random.default_rng(7)


def functional(u, nu, left, right, h):
    full = np.concatenate(([left], u, [right]))
    return np.sum(np.diff(full)**2) / (2*h) + h*np.sum(np.exp(u) - nu*u)


def gradient(u, nu, left, right, h):
    full = np.concatenate(([left], u, [right]))
    return -np.diff(full, 2)/h + h*(np.exp(u) - nu)


def stiffness(n, h):
    return (2*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))/h


def newton_step(u, nu, left, right, h):
    bands = np.zeros((2, len(u)))
    bands[0, 1:] = -1/h
    bands[1] = 2/h + h*np.exp(u)
    return solveh_banded(bands, -gradient(u, nu, left, right, h))


def newton(nu, left, right, h, start=None):
    """Full Newton steps from a constant start; returns u, steps, largest rise."""
    if start is None:
        start = max(left, right, np.log(np.max(nu)))
    u = np.full(len(nu), float(start))
    largest_rise = -np.inf
    for count in range(1, 301):
        step = newton_step(u, nu, left, right, h)
        largest_rise = max(largest_rise, step.max())
        u = u + step
        if np.max(np.abs(step)) < 1e-9:
            return u, count, largest_rise
    raise RuntimeError("Newton iteration did not converge")


# ---- continuum excess identity, by quadrature on a manufactured solution ----
end = 3.0
u_c = lambda x: np.cos(x) - 0.5*x**2
du_c = lambda x: -np.sin(x) - x
nu_c = lambda x: np.exp(u_c(x)) + np.cos(x) + 1.0      # nu = exp(u) - u''
for shift in (0.0, 1.0):                               # shift 1 breaks Dirichlet
    w = lambda x: 1.5*x*(end - x)*np.exp(-x) + shift
    dw = lambda x: 1.5*np.exp(-x)*(end - 2*x - x*(end - x))
    dens = lambda x, a: ((du_c(x) + a*dw(x))**2/2 - nu_c(x)*(u_c(x) + a*w(x))
                         + np.exp(u_c(x) + a*w(x)))
    direct = quad(dens, 0, end, args=(1.0,))[0] - quad(dens, 0, end, args=(0.0,))[0]
    excess = quad(lambda x: dw(x)**2/2
                  + np.exp(u_c(x))*(np.exp(w(x)) - 1 - w(x)), 0, end)[0]
    boundary = du_c(end)*w(end) - du_c(0)*w(0)
    assert abs(direct - excess - boundary) < 1e-8
    if shift == 0.0:
        assert abs(direct - excess) < 1e-8 and direct > 0
    else:
        assert abs(direct - excess) > 0.1

# ---- small grid with random ions: derivatives, eigenvalues, uniqueness ----
n_small, span = 15, 10.0
h_small = span/(n_small + 1)
nu_small = rng.uniform(0, 2, n_small)
nu_small[4] = 0.0
args_small = (nu_small, -5.0, 1.0, h_small)
K_small = stiffness(n_small, h_small)
floor_small = 4/h_small*np.sin(np.pi*h_small/(2*span))**2
assert abs(eigvalsh(K_small)[0] - floor_small) < 1e-10


def fixed_number_functional(u, number):
    base = functional(u, *args_small) - h_small*np.sum(np.exp(u))
    return base + number*np.log(h_small*np.sum(np.exp(u)))


eps = 3e-4
for trial in range(20):
    u = rng.uniform(-3, 2, n_small)
    v = rng.normal(size=n_small)
    up, mid, down = (functional(u + s*eps*v, *args_small) for s in (1, 0, -1))
    grad = gradient(u, *args_small)
    H = K_small + h_small*np.diag(np.exp(u))
    scale = np.linalg.norm(grad)*np.linalg.norm(v)
    assert abs((up - down)/(2*eps) - grad @ v) < 1e-5*scale
    assert abs((up - 2*mid + down)/eps**2 - v @ H @ v) < 1e-5*(v @ H @ v)
    assert eigvalsh(H)[0] >= floor_small + h_small*np.exp(u).min() - 1e-10
    number = 6.0                                       # fixed electron number
    cell = number*np.exp(u)/np.sum(np.exp(u))
    H_num = K_small + np.diag(cell) - np.outer(cell, cell)/number
    up, mid, down = (fixed_number_functional(u + s*eps*v, number) for s in (1, 0, -1))
    assert abs((up - 2*mid + down)/eps**2 - v @ H_num @ v) < 1e-5*(v @ H_num @ v)
    assert eigvalsh(H_num)[0] >= floor_small - 1e-10

u_newton, _, rise = newton(*args_small)
assert rise < 1e-8
spread = 0.0
for trial in range(4):                                 # sees only values of J
    found = minimize(functional, rng.uniform(-5, 2, n_small), args=args_small,
                     method="BFGS")
    spread = max(spread, np.max(np.abs(found.x - u_newton)))
assert spread < 1e-3      # limited by the finite-difference gradient of BFGS

# ---- worked example: voltage step on a wafer in an argon plasma ----
e, eps0, m_e = const.e, const.epsilon_0, const.m_e
n0, T, gap = 1e16, 3.0, 0.02                           # m^-3, V, m
wafer, ground, plasma = -1000.0, 0.0, 15.0             # V
ion_mass = 40*const.atomic_mass                        # argon, mass number 40
debye = np.sqrt(eps0*T/(e*n0))
length = gap/debye
left, right = (wafer - plasma)/T, (ground - plasma)/T
unit_J = e*n0*T*debye*1e6                              # uJ/m^2
unit_E = T/debye*1e-5                                  # kV/cm


def wall_slope(u, nu_wall, h):
    return (u[0] - left)/h + h/2*(nu_wall - np.exp(left))


slope_exact = np.sqrt(2*(np.exp(left) - 1 - left))
slopes = {}
for cells in (400, 800, 1600):
    h = length/cells
    sol, _, _ = newton(np.ones(cells - 1), left, right, h)
    slopes[cells] = wall_slope(sol, 1.0, h)
assert abs(slopes[1600]/slope_exact - 1) < 1e-4
assert abs(slopes[800] - slope_exact) < abs(slopes[400] - slope_exact)

cells = 800
h = length/cells
nu = np.ones(cells - 1)
x = h*np.arange(1, cells)
u, steps_safe, rise_safe = newton(nu, left, right, h)
u_high, steps_high, rise_high = newton(nu, left, right, h, start=8.0)
difference = np.max(np.abs(u - u_high))*T
assert rise_safe < 1e-8 and rise_high < 1e-8 and difference < 1e-7

line = left + (right - left)*x/length
overshoot = np.max(line + newton_step(line, nu, left, right, h))
assert overshoot > np.log(np.finfo(float).max)

K = stiffness(cells - 1, h)
floor = 4/h*np.sin(np.pi*h/(2*length))**2
weights = h*np.exp(u)
eig = eigvalsh(K + np.diag(weights))
assert eig[0] >= floor + weights.min() - 1e-10
self_ref = K + np.diag(weights)                        # reference = middle node
self_ref[:, cells//2 - 1] -= weights * np.exp(-u[cells//2 - 1])
eig_self = eigvalsh((self_ref + self_ref.T)/2)[0]
assert eig_self < 0

J_min = functional(u, nu, left, right, h)
rises = []
for sign in (1, -1):
    w = sign*np.sin(np.pi*x/length)
    direct = functional(u + w, nu, left, right, h) - J_min
    w_full = np.concatenate(([0], w, [0]))
    formula = (np.sum(np.diff(w_full)**2)/(2*h)
               + h*np.sum(np.exp(u)*(np.exp(w) - 1 - w)))
    assert abs(direct - formula) < 1e-7*formula and direct > 0
    rises.append(direct*unit_J)

# ---- sizes of some neglected effects ----
# The missing-electron figures hold for a settled plasma whose fast electrons are
# refilled by collisions; electrons expelled during the step are not counted.
nodes = np.linspace(0, length, cells + 1)
nu_pre = np.exp(-0.5*(2*nodes/length - 1)**2)          # falls to exp(-1/2) at ends
u_pre, _, rise_pre = newton(nu_pre[1:-1], left, right, h)
E_pre = wall_slope(u_pre, nu_pre[0], h)*unit_E
per_cell = 100
nu_noise = rng.poisson(per_cell, cells - 1)/per_cell
u_noise, _, rise_noise = newton(nu_noise, left, right, h)
assert rise_pre < 1e-8 and rise_noise < 1e-8
assert u_noise.max() <= np.log(nu_noise.max()) + 1e-9
bulk = (x > 0.4*length) & (x < 0.8*length)
noise_rms = np.sqrt(np.mean((u_noise - u)[bulk]**2))*T
transit = gap/np.sqrt(e*T/m_e)
wall_field = slopes[800]*T/debye
ion_shift = 0.5*e*wall_field/ion_mass*transit**2
barrier = (plasma - ground)/T
missing = 0.5*erfc(np.sqrt(barrier))
tail = quad(lambda y: np.exp(-y*y)/np.sqrt(np.pi), np.sqrt(barrier), np.inf)[0]
assert abs(tail - missing) < 1e-8
omega_e = np.sqrt(e*e*n0/(eps0*m_e))
omega_i = np.sqrt(e*e*n0/(eps0*ion_mass))

print(f"reference density: {n0*1e-6:.1e} cm^-3")
print(f"electron temperature: {T:.1f} eV")
print(f"gap: {gap*1e3:.1f} mm")
print(f"wafer, ground, plasma potential: {wafer:.0f}, {ground:.0f}, {plasma:.0f} V")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"gap in Debye lengths: {length:.2f}")
print(f"scaled end values u: {left:.3f}, {right:.3f}")
print(f"grid cells: {cells}, spacing {h:.4f} Debye lengths")
for mm in (1, 2, 3, 4, 5, 10, 19):
    k = round(mm*1e-3/gap*cells) - 1
    print(f"potential at {mm} mm: {plasma + T*u[k]:.3f} V, n_e/n0 = {np.exp(u[k]):.3e}")
print(f"wall field, first integral: {slope_exact*unit_E:.5f} kV/cm")
for c in slopes:
    print(f"wall field, {c} cells: {slopes[c]*unit_E:.5f} kV/cm, "
          f"relative error {slopes[c]/slope_exact - 1:.2e}")
print(f"uncovered ion width at wafer: {slopes[800]*debye*1e3:.3f} mm")
print(f"Newton steps from safe start u=0: {steps_safe}")
print(f"Newton steps from start u=8: {steps_high}")
print(f"largest difference of the two solutions: {difference:.1e} V")
print(f"straight-line start, peak u after one step: {overshoot:.0f}")
print(f"largest u before exp overflows: {np.log(np.finfo(float).max):.1f}")
print(f"smallest Newton eigenvalue (scaled): {eig[0]:.4e}")
print(f"largest Newton eigenvalue (scaled): {eig[-1]:.4f}")
print(f"condition number: {eig[-1]/eig[0]:.1f}")
print(f"lower bound without electrons (scaled): {floor:.4e}")
print(f"self-referenced case, lowest symmetric-part eigenvalue: {eig_self:.4f}")
print(f"unit of J per area: {unit_J:.4f} uJ/m^2")
print(f"J at the solution: {J_min*unit_J:.3f} uJ/m^2")
print(f"rise of J for +3 V sine error: {rises[0]:.3f} uJ/m^2")
print(f"rise of J for -3 V sine error: {rises[1]:.3f} uJ/m^2")
print(f"small random case, BFGS against Newton, largest gap in u: {spread:.1e}")
print(f"inverse electron plasma frequency: {1e9/omega_e:.3f} ns")
print(f"inverse ion plasma frequency: {1e9/omega_i:.1f} ns")
print(f"electron thermal transit of gap: {transit*1e9:.1f} ns")
print(f"ion shift at wall field in that time: {ion_shift*1e3:.3f} mm")
print(f"ion shift / uncovered width: {ion_shift/(slopes[800]*debye):.3f}")
print(f"wall field with presheath density fall: {E_pre:.3f} kV/cm")
print(f"relative change of wall field: {E_pre/(slopes[800]*unit_E) - 1:.3f}")
print(f"fast electrons missing in bulk, settled plasma with collisional refill: {missing:.2e} of n_e")
print(f"electrons missing at grounded wall, same conditions: {0.5*np.exp(right):.2e} of n0")
print(f"bulk potential noise in one random sample, mean {per_cell} ions per cell: {noise_rms:.3f} V rms")
print("every check passed")
```

Printed output:

```
reference density: 1.0e+10 cm^-3
electron temperature: 3.0 eV
gap: 20.0 mm
wafer, ground, plasma potential: -1000, 0, 15 V
Debye length: 0.1288 mm
gap in Debye lengths: 155.33
scaled end values u: -338.333, -5.000
grid cells: 800, spacing 0.1942 Debye lengths
potential at 1 mm: -485.292 V, n_e/n0 = 3.761e-73
potential at 2 mm: -151.536 V, n_e/n0 = 7.790e-25
potential at 3 mm: 1.273 V, n_e/n0 = 1.030e-02
potential at 4 mm: 14.988 V, n_e/n0 = 9.959e-01
potential at 5 mm: 15.000 V, n_e/n0 = 1.000e+00
potential at 10 mm: 15.000 V, n_e/n0 = 1.000e+00
potential at 19 mm: 14.986 V, n_e/n0 = 9.952e-01
wall field, first integral: 6.05182 kV/cm
wall field, 400 cells: 6.05188 kV/cm, relative error 9.31e-06
wall field, 800 cells: 6.05184 kV/cm, relative error 2.33e-06
wall field, 1600 cells: 6.05182 kV/cm, relative error 5.82e-07
uncovered ion width at wafer: 3.344 mm
Newton steps from safe start u=0: 13
Newton steps from start u=8: 21
largest difference of the two solutions: 1.1e-14 V
straight-line start, peak u after one step: 2846
largest u before exp overflows: 709.8
smallest Newton eigenvalue (scaled): 2.8377e-03
largest Newton eigenvalue (scaled): 20.7956
condition number: 7328.3
lower bound without electrons (scaled): 7.9425e-05
self-referenced case, lowest symmetric-part eigenvalue: -1.1226
unit of J per area: 0.6189 uJ/m^2
J at the solution: 3696.289 uJ/m^2
rise of J for +3 V sine error: 31.857 uJ/m^2
rise of J for -3 V sine error: 17.884 uJ/m^2
small random case, BFGS against Newton, largest gap in u: 5.0e-06
inverse electron plasma frequency: 0.177 ns
inverse ion plasma frequency: 47.9 ns
electron thermal transit of gap: 27.5 ns
ion shift at wall field in that time: 0.553 mm
ion shift / uncovered width: 0.165
wall field with presheath density fall: 5.007 kV/cm
relative change of wall field: -0.173
fast electrons missing in bulk, settled plasma with collisional refill: 7.83e-04 of n_e
electrons missing at grounded wall, same conditions: 3.37e-03 of n0
bulk potential noise in one random sample, mean 100 ions per cell: 0.058 V rms
every check passed
```
